# The Pseudo-Jahn-Teller Criterion and the Pyramidal Shape of Ammonia: a program that tests the result

```python
"""Pseudo-Jahn-Teller criterion, tested on planar NH3 (unstable) and BH3 (stable).

Result under test: the ground-state curvature at a symmetric geometry is
    K = K0 - sum_n F_n^2 / D_n,
so one coupled state makes the geometry unstable when F^2 / D > K0.
q   : height of the central atom above the H3 plane, at fixed bond length r
K0  : <0| d2H/dq2 |0>, force constant without mixing of electronic states
F_n : <n| dH/dq |0>, linear vibronic coupling;  D_n : half of the gap E_n - E_0
K_b : K0 lowered by all coupled states except the leading one
Electronic states: full CI of the valence electrons in STO-3G, central 1s frozen,
in orthonormalised orbitals that move with the atoms. Units: eV and angstrom.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants
from pyscf import gto, scf, fci, mp, lib
from pyscf.fci import cistring, direct_spin1

lib.num_threads(1)
HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
NORB = 7      # valence orbitals: 2s, 2px, 2py, 2pz, and three H 1s
PZ = 3        # position of 2pz, the only orbital odd under reflection
STEP = 0.02   # finite-difference step in angstrom


def molecule(centre, r, q, basis):
    rho = np.sqrt(r * r - q * q)
    atoms = [(centre, (0.0, 0.0, q))]
    for k in range(3):
        phi = 2 * np.pi * k / 3
        atoms.append(("H", (rho * np.cos(phi), rho * np.sin(phi), 0.0)))
    return gto.M(atom=atoms, basis=basis, verbose=0)


def ci_matrix(centre, npair, r, q):
    """Full valence CI matrix in eV, including core and nuclear energy."""
    mol = molecule(centre, r, q, "sto-3g")
    s = mol.intor("int1e_ovlp")
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    g = mol.intor("int2e")
    v = np.eye(8)[:, 1:].copy()
    v[0] -= s[0, 1:]                       # remove overlap with the 1s core
    w, u = np.linalg.eigh(v.T @ s @ v)
    c = np.hstack([np.eye(8)[:, :1], v @ (u / np.sqrt(w)) @ u.T])
    h = c.T @ h @ c
    g = np.einsum("pqrs,pi,qj,rk,sl->ijkl", g, c, c, c, c, optimize=True)
    core = mol.energy_nuc() + 2 * h[0, 0] + g[0, 0, 0, 0]
    heff = h[1:, 1:] + 2 * g[1:, 1:, 0, 0] - g[1:, 0, 0, 1:]
    gval = np.ascontiguousarray(g[1:, 1:, 1:, 1:])
    mat = direct_spin1.pspace(heff, gval, NORB, (npair, npair), np=5000)[1]
    return HARTREE * (mat + core * np.eye(len(mat)))


def lowest(mat):
    val, vec = eigh(mat, subset_by_index=[0, 0])
    return val[0], vec[:, 0]


def second_derivative(f):
    """Five values at -2, -1, 0, 1, 2 steps."""
    return (-f[0] + 16 * f[1] - 30 * f[2] + 16 * f[3] - f[4]) / (12 * STEP**2)


def analyse(centre, npair):
    strings = np.asarray(cistring.make_strings(range(NORB), npair))
    bit = (strings >> PZ) & 1
    npz = (bit[:, None] + bit[None, :]).ravel()   # electrons in 2pz
    even, odd = np.where(npz % 2 == 0)[0], np.where(npz % 2 == 1)[0]
    ee, oo, oe = np.ix_(even, even), np.ix_(odd, odd), np.ix_(odd, even)
    r = minimize_scalar(
        lambda x: lowest(ci_matrix(centre, npair, x, 0.0)[ee])[0],
        bounds=(0.9, 1.4), method="bounded", options={"xatol": 1e-4}).x
    mats = [ci_matrix(centre, npair, r, k * STEP) for k in range(-2, 3)]
    d1 = (mats[0] - 8 * mats[1] + 8 * mats[3] - mats[4]) / (12 * STEP)
    d2 = second_derivative(mats)
    # reflection symmetry: selection rules for the matrix and its derivative
    assert np.abs(mats[2][oe]).max() < 1e-7
    assert np.abs(d1[ee]).max() < 1e-6
    e0, c0 = lowest(mats[2][ee])
    en, cn = eigh(mats[2][oo])
    assert en[0] > e0
    coupling = cn.T @ (d1[oe] @ c0)
    half_gap = (en - e0) / 2
    terms = coupling**2 / half_gap
    k0 = c0 @ d2[ee] @ c0
    k_sum = k0 - terms.sum()
    # curvatures taken directly from the lowest eigenvalues
    k_direct = second_derivative([lowest(m)[0] for m in mats])
    k_unmixed = second_derivative([lowest(m[ee])[0] for m in mats])
    assert abs(k_sum - k_direct) < 0.01
    assert abs(k0 - k_unmixed) < 0.01
    n = int(np.argmax(terms))
    ground, excited = np.zeros(len(npz)), np.zeros(len(npz))
    ground[even], excited[odd] = c0, cn[:, n]
    return dict(r=r, e0=e0, k0=k0, k=k_sum, k_direct=k_direct,
                k_unmixed=k_unmixed, total=terms.sum(), lead=terms[n],
                F=abs(coupling[n]), D=half_gap[n], ground=ground,
                excited=excited, npz=npz, even=even, odd=odd,
                k_exc=cn[:, n] @ d2[oo] @ cn[:, n])


nh3 = analyse("N", 4)
bh3 = analyse("B", 3)
assert nh3["k_direct"] < 0 < nh3["k0"]      # planar NH3: mixing destabilises
assert bh3["k_direct"] > 0                  # planar BH3: stable
assert bh3["total"] < bh3["k0"]

# Character of the leading excited state of NH3
shape = (len(cistring.make_strings(range(NORB), 4)),) * 2
tdm = direct_spin1.trans_rdm1(nh3["excited"].reshape(shape),
                              nh3["ground"].reshape(shape), NORB, (4, 4))
target = max(tdm[:, PZ], tdm[PZ, :], key=np.linalg.norm)
single_weight = target @ target / 2
target = target / np.linalg.norm(target)
target = target * np.sign(target[0])
assert target[0] * target[4] < 0            # N 2s and H 1s out of phase
assert np.abs(target[1:3]).max() < 1e-4
pz_ground = nh3["npz"] @ nh3["ground"]**2

# Two-level model: leading state explicit, all others folded into K_b
F, D = nh3["F"], nh3["D"]
Kb = nh3["k0"] - (nh3["total"] - nh3["lead"])
assert Kb > 0


def sheets(q, f=F, k_low=Kb, k_up=Kb):
    return np.linalg.eigh(np.array([[k_low * q * q / 2 - D, f * q],
                                    [f * q, k_up * q * q / 2 + D]]))


def model_curvature(sheet, **kw):
    t = 1e-3
    return (sheets(t, **kw)[0][sheet] - 2 * sheets(0.0, **kw)[0][sheet]
            + sheets(-t, **kw)[0][sheet]) / t**2


assert abs(model_curvature(0) - (Kb - F**2 / D)) < 0.01
assert abs(model_curvature(1) - (Kb + F**2 / D)) < 0.01
assert abs(model_curvature(0, k_up=2 * Kb) - (Kb - F**2 / D)) < 0.01
quartic = F**4 / (8 * D**3)
t = 0.02
rest = sheets(t)[0][0] + D - (Kb - F**2 / D) * t**2 / 2
assert abs(rest / (quartic * t**4) - 1) < 0.02
q_model = np.sqrt(F**2 / Kb**2 - D**2 / F**2)
depth_model = Kb / (2 * F**2) * (F**2 / Kb - D)**2
weight_model = (1 - Kb * D / F**2) / 2
opt = minimize_scalar(lambda x: sheets(x)[0][0], bounds=(0, 3 * q_model),
                      method="bounded", options={"xatol": 1e-8})
assert abs(opt.x - q_model) < 1e-4
assert abs(-D - opt.fun - depth_model) < 1e-7
assert abs(sheets(opt.x)[1][1, 0]**2 - weight_model) < 1e-4
f_weak = 0.9 * np.sqrt(Kb * D)              # below threshold: no other minimum
curve = [sheets(x, f=f_weak)[0][0] for x in np.linspace(0, 2, 201)]
assert np.all(np.diff(curve) > 0)

# Actual pyramidal minimum of the full valence CI energy
r = nh3["r"]
well = minimize_scalar(lambda x: lowest(ci_matrix("N", 4, r, x))[0],
                       bounds=(0.05, 0.8), method="bounded",
                       options={"xatol": 1e-3})
q_min, depth = well.x, nh3["e0"] - well.fun
assert depth > 0 and 0.06 < q_min < 0.79
vec_min = lowest(ci_matrix("N", 4, r, q_min))[1]
odd_weight = np.sum(vec_min[nh3["odd"]]**2)


def angle(length, height):
    rho = np.sqrt(length**2 - height**2)
    return 2 * np.degrees(np.arcsin(np.sqrt(3) * rho / (2 * length)))


table = []
for x in (0.1, 0.2, 0.3, 0.4, 0.5):
    mat = ci_matrix("N", 4, r, x)
    unmixed = lowest(mat[np.ix_(nh3["even"], nh3["even"])])[0]
    table.append((x, lowest(mat)[0] - nh3["e0"], sheets(x)[0][0] + D,
                  unmixed - nh3["e0"], nh3["k0"] * x * x / 2))
    assert unmixed > nh3["e0"]              # without mixing, planar is lower


# All-electron full CI: effect of the frozen core on the well depth
def all_electron(q):
    mf = scf.RHF(molecule("N", r, q, "sto-3g")).run(conv_tol=1e-11)
    return HARTREE * fci.FCI(mf).kernel()[0]


depth_all = all_electron(0.0) - all_electron(q_min)
assert abs(depth_all - depth) < 0.1         # size of the core approximation


# Larger basis
def mp2_energy(length, q):
    mf = scf.RHF(molecule("N", length, q, "cc-pvdz")).run(conv_tol=1e-11)
    return HARTREE * (mf.e_tot + mp.MP2(mf).kernel()[0])


lengths = np.array([0.99, 1.01, 1.03])
fit = np.polyfit(lengths - 1.01, [mp2_energy(x, 0.0) for x in lengths], 2)
r_mp2 = 1.01 - fit[1] / (2 * fit[0])
flat, one, two = [mp2_energy(r_mp2, x) for x in (0.0, 0.04, 0.08)]
k_mp2 = (-2 * two + 32 * one - 30 * flat) / (12 * 0.04**2)
well2 = minimize_scalar(lambda x: mp2_energy(r_mp2, x), bounds=(0.1, 0.7),
                        method="bounded", options={"xatol": 2e-3})
assert k_mp2 < 0 and well2.fun < flat

A2 = "eV/A^2"
print("NH3, full valence CI, STO-3G, planar reference")
print(f"planar N-H length r              {r:.4f} A")
print(f"determinants: even, odd          {len(nh3['even'])}, {len(nh3['odd'])}")
print(f"2pz electrons in ground state    {pz_ground:.4f}")
print(f"bare constant K0                 {nh3['k0']:.3f} {A2}")
print(f"curvature with mixing off        {nh3['k_unmixed']:.3f} {A2}")
print(f"sum of F_n^2/D_n, all states     {nh3['total']:.3f} {A2}")
print(f"K from the sum over states       {nh3['k']:.3f} {A2}")
print(f"K from the lowest eigenvalue     {nh3['k_direct']:.3f} {A2}")
print(f"K in atomic units                {nh3['k']*BOHR**2/HARTREE:.4f} Eh/a0^2")
print("Leading excited state of NH3")
print(f"gap 2D                           {2*D:.3f} eV")
print(f"half-gap D                       {D:.3f} eV")
print(f"coupling F                       {F:.3f} eV/A")
print(f"F^2/D                            {nh3['lead']:.3f} {A2}")
print(f"share of the whole sum           {nh3['lead']/nh3['total']:.4f}")
print(f"F^2/(D K0), this state alone     {nh3['lead']/nh3['k0']:.4f}")
print(f"K_b, other states folded in      {Kb:.3f} {A2}")
print(f"F^2/(D K_b)                      {nh3['lead']/Kb:.4f}")
print(f"its own bare constant            {nh3['k_exc']:.3f} {A2}")
print(f"weight of single excitation      {single_weight:.4f}")
print(f"target orbital: N 2s, each H 1s  {target[0]:.3f}, {target[4]:.3f}")
print("Pyramidal minimum of NH3: full valence CI | two-level model")
print(f"height q                         {q_min:.3f} | {q_model:.3f} A")
print(f"well depth                       {depth:.3f} | {depth_model:.3f} eV")
print(f"weight of odd states             {odd_weight:.4f} | {weight_model:.4f}")
print(f"H-N-H angle, full valence CI     {angle(r, q_min):.1f} degrees")
print(f"depth, all-electron full CI      {depth_all:.3f} eV")
print(f"model quartic F^4/(8D^3)         {quartic:.2f} eV/A^4")
print("Energy above planar in eV: q (A), CI, model, mixing off, K0 q^2/2")
for row in table:
    print("  {:.1f}  {:8.3f} {:8.3f} {:8.3f} {:8.3f}".format(*row))
print("BH3, same treatment")
print(f"planar B-H length                {bh3['r']:.4f} A")
print(f"bare constant K0                 {bh3['k0']:.3f} {A2}")
print(f"sum of F_n^2/D_n                 {bh3['total']:.3f} {A2}")
print(f"K from the lowest eigenvalue     {bh3['k_direct']:.3f} {A2}")
print("NH3, MP2/cc-pVDZ")
print(f"planar N-H length                {r_mp2:.4f} A")
print(f"planar curvature K               {k_mp2:.3f} {A2}")
print(f"minimum height q                 {well2.x:.3f} A")
print(f"well depth                       {flat - well2.fun:.3f} eV")
print(f"H-N-H angle                      {angle(r_mp2, well2.x):.1f} degrees")
print("OK")
```

Output:

```
NH3, full valence CI, STO-3G, planar reference
planar N-H length r              1.0260 A
determinants: even, odd          625, 600
2pz electrons in ground state    1.9946
bare constant K0                 43.246 eV/A^2
curvature with mixing off        43.246 eV/A^2
sum of F_n^2/D_n, all states     57.452 eV/A^2
K from the sum over states       -14.206 eV/A^2
K from the lowest eigenvalue     -14.206 eV/A^2
K in atomic units                -0.1462 Eh/a0^2
Leading excited state of NH3
gap 2D                           11.642 eV
half-gap D                       5.821 eV
coupling F                       18.003 eV/A
F^2/D                            55.676 eV/A^2
share of the whole sum           0.9691
F^2/(D K0), this state alone     1.2874
K_b, other states folded in      41.471 eV/A^2
F^2/(D K_b)                      1.3425
its own bare constant            35.515 eV/A^2
weight of single excitation      0.9186
target orbital: N 2s, each H 1s  0.645, -0.441
Pyramidal minimum of NH3: full valence CI | two-level model
height q                         0.454 | 0.290 A
well depth                       0.726 | 0.254 eV
weight of odd states             0.2950 | 0.1276
H-N-H angle, full valence CI     101.9 degrees
depth, all-electron full CI      0.698 eV
model quartic F^4/(8D^3)         66.57 eV/A^4
Energy above planar in eV: q (A), CI, model, mixing off, K0 q^2/2
  0.1    -0.069   -0.065    0.217    0.216
  0.2    -0.256   -0.194    0.875    0.865
  0.3    -0.498   -0.253    1.999    1.946
  0.4    -0.690   -0.121    3.630    3.460
  0.5    -0.694    0.285    5.833    5.406
BH3, same treatment
planar B-H length                1.1833 A
bare constant K0                 19.593 eV/A^2
sum of F_n^2/D_n                 6.066 eV/A^2
K from the lowest eigenvalue     13.527 eV/A^2
NH3, MP2/cc-pVDZ
planar N-H length                1.0024 A
planar curvature K               -8.300 eV/A^2
minimum height q                 0.402 A
well depth                       0.329 eV
H-N-H angle                      105.0 degrees
OK
```
